# Tracing Molecules Through a Short Pore and Where the Long-Pore Law Fails: a program that tests the result

```python
"""
Free-molecular transmission W of a cylindrical pore with diffuse walls.
Result under test: W is near 0.514 for length L = 2r, whereas the long-pore
law 8r/(3L) gives 4/3 there and becomes right only for L >> r.
Lengths are in units of the pore radius r unless a name says otherwise.
  F(x)  chance to pass directly from one opening to an equal disk at distance x
  p(x)  chance to fly from a wall point through a disk at axial distance x
  K(x)  chance per unit length to fly from a wall point to the wall at distance x
  w(x)  chance that a molecule leaving the wall at x finally exits at the far end
Road 1: random flights.  Road 2: integral equation for w.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20240)


def F(x):
    return (2.0 / (np.sqrt(x * x + 4.0) + x)) ** 2


def p(x):
    return F(x) / np.sqrt(x * x + 4.0)


def K(x):
    return 0.5 * (1.0 - x * (x * x + 6.0) / (x * x + 4.0) ** 1.5)


def long_pore(length):
    return 8.0 / (3.0 * length)


def series_formula(length):
    return 1.0 / (1.0 + 3.0 * length / 8.0)


# ---------- random flights ----------
def entry_flight(u_radius, u_polar, u_azimuth, cosine_law=True):
    """Axial direction component, length to the wall, full chord of the line."""
    rho = np.sqrt(u_radius)
    axial = np.sqrt(1.0 - u_polar) if cosine_law else 1.0 - u_polar
    across2 = 1.0 - axial ** 2
    sx = np.sqrt(across2) * np.cos(2 * np.pi * u_azimuth)
    half_chord = np.sqrt(rho**2 * sx**2 + (1 - rho**2) * across2) / across2
    return axial, half_chord - rho * sx / across2, 2 * half_chord


def wall_flight(u_polar, u_azimuth):
    """Axial direction component and chord after cosine-law emission."""
    axial = np.sqrt(u_polar) * np.cos(2 * np.pi * u_azimuth)
    return axial, 2 * np.sqrt(1.0 - u_polar) / (1.0 - axial ** 2)


def trace(length, number, cosine_law=True, specular=0.0, walk=0.0, lip=False):
    """Fractions and means per started molecule.
    specular: share of mirror reflections; walk: surface migration length;
    lip: start on the wall after creeping in over the upstream edge."""
    batch = 200_000
    passed = direct = hits = 0
    path = 0.0
    assert number % batch == 0
    for _ in range(number // batch):
        if lip:
            z = rng.exponential(walk, batch)
            axial, chord = wall_flight(rng.random(batch), rng.random(batch))
            flight = chord
        else:
            z = np.zeros(batch)
            axial, flight, chord = entry_flight(
                rng.random(batch), rng.random(batch), rng.random(batch), cosine_law)
        first = True
        while z.size:
            z_new = z + axial * flight
            far, near = z_new >= length, z_new <= 0.0
            inside = ~(far | near)
            passed += int(far.sum())
            if first:
                direct += int(far.sum())
                first = False
            path += flight[inside].sum()
            path += ((length - z[far]) / axial[far]).sum()
            path += (-z[near] / axial[near]).sum()
            z, axial, chord = z_new[inside], axial[inside], chord[inside]
            hits += z.size
            if walk > 0.0:
                z = z + rng.laplace(0.0, walk, z.size)
                passed += int((z >= length).sum())
                stay = (z > 0.0) & (z < length)
                z, axial, chord = z[stay], axial[stay], chord[stay]
            new_axial, new_chord = wall_flight(rng.random(z.size), rng.random(z.size))
            if specular > 0.0:
                mirror = rng.random(z.size) < specular
                new_axial = np.where(mirror, axial, new_axial)
                new_chord = np.where(mirror, chord, new_chord)
            axial, chord = new_axial, new_chord
            flight = chord
    return passed / number, direct / number, hits / number, path / number


# ---------- integral equation ----------
def solve_wall(length, panels):
    """Nodes, weights, w at the nodes, and W."""
    g, gw = np.polynomial.legendre.leggauss(8)
    h = length / panels
    x = (h * (np.arange(panels)[:, None] + 0.5 * (g + 1.0))).ravel()
    wt = np.tile(0.5 * h * gw, panels)
    kernel = K(np.abs(x[:, None] - x[None, :])) * wt
    # subtracting w(x) under the integral softens the cusp of K at zero distance
    matrix = -kernel
    matrix[np.diag_indices(x.size)] += kernel.sum(axis=1) + p(x) + p(length - x)
    w = np.linalg.solve(matrix, p(length - x))
    return x, wt, w, F(length) + 2.0 * np.sum(wt * p(x) * w)


# ---------- F, p, K against cosine-law surface integrals ----------
g, gw = np.polynomial.legendre.leggauss(40)
rad, rad_wt = 0.5 * (g + 1), 0.5 * gw
phi = 2 * np.pi * np.arange(400) / 400
dphi = 2 * np.pi / 400
for x in (0.7, 2.0):
    a, b, f = rad[:, None, None], rad[None, :, None], phi[None, None, :]
    s2 = x * x + a * a + b * b - 2 * a * b * np.cos(f)
    area = (rad_wt * rad)[:, None, None] * (rad_wt * rad)[None, :, None] * dphi
    F_def = np.sum(area * 2 * np.pi * x * x / (np.pi * s2**2)) / np.pi
    b, f = rad[:, None], phi[None, :]
    s2 = x * x + 1 + b * b - 2 * b * np.cos(f)
    p_def = np.sum((rad_wt * rad)[:, None] * dphi * (1 - b * np.cos(f)) * x
                   / (np.pi * s2**2))
    s2 = x * x + 2 - 2 * np.cos(phi)
    K_def = np.sum(dphi * (1 - np.cos(phi)) ** 2 / (np.pi * s2**2))
    assert abs(F_def - F(x)) < 1e-7
    assert abs(p_def - p(x)) < 1e-7
    assert abs(K_def - K(x)) < 1e-7
F_integral = quad(F, 0, np.inf)[0]
assert abs(F_integral - 4 / 3) < 1e-7

# ---------- the pore of length 2r by both roads ----------
L = 2.0
N = 4_000_000
W_mc, direct_mc, hits_mc, path_mc = trace(L, N)
error_mc = np.sqrt(W_mc * (1 - W_mc) / N)
x, wt, w, W = solve_wall(L, 40)
W_coarse = solve_wall(L, 20)[3]
assert abs(W - W_coarse) < 1e-5
assert abs(W_mc - W) < 4.5 * error_mc
assert abs(W - 0.514) < 1e-3
assert abs(direct_mc - F(L)) < 4.5 * np.sqrt(F(L) * (1 - F(L)) / N)
assert abs(hits_mc - L) < 0.01        # sampling error is near 0.001
assert abs(path_mc - 2 * L) < 0.015   # sampling error is near 0.002
assert long_pore(L) > 1.0 > W

W_wrong = trace(L, 1_000_000, cosine_law=False)[0]
assert W - W_wrong > 10 * np.sqrt(0.25 / 1e6)

# ---------- flow through the middle section, part by part ----------
n = 1.0 - w
mid = L / 2
wall_true = np.sum(wt * 2 * p(np.abs(mid - x)) * n * np.sign(mid - x))
opening_true = F(mid)
assert abs(opening_true + wall_true - W) < 1e-5
wall_linear = 4 / L * quad(lambda s: s * p(s), 0, mid)[0]
wall_absent = 4 / L * quad(lambda s: s * p(s), mid, np.inf)[0]
assert abs(wall_linear + wall_absent - long_pore(L)) < 1e-6
assert wall_absent > opening_true

# ---------- range of lengths ----------
table = []
for length in (0.5, 2.0, 4.0, 10.0, 50.0, 400.0):
    W_len = solve_wall(length, max(40, int(length / 2)))[3]
    table.append((length, W_len, long_pore(length), series_formula(length)))
excess = [row[2] / row[1] - 1 for row in table]
series_error = [row[3] / row[1] - 1 for row in table]
assert all(e1 > e2 > 0 for e1, e2 in zip(excess, excess[1:]))
assert excess[-1] < 0.03
assert max(np.abs(series_error)) < 0.15

# ---------- HCl through a pinhole in a HfO2 film (rough inputs) ----------
radius_nm, film_nm = 25.0, 50.0
assert film_nm / radius_nm == L
pressure_torr, temperature = 1.0, 600.0
mass_u, diameter_nm = 36.46, 0.33
hop_nm, energy_gap_eV = 0.35, 0.20
kT = const.k * temperature
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass_u * const.atomic_mass * kT)
arrivals = flux * np.pi * (radius_nm * 1e-9) ** 2
free_path_nm = kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9) ** 2 * pressure) * 1e9
collision_share = 2 * film_nm / free_path_nm
radius_eff = radius_nm - diameter_nm / 2
W_eff = solve_wall(film_nm / radius_eff, 40)[3]
size_change = W_eff * radius_eff**2 / (W * radius_nm**2) - 1
W_thick = solve_wall(1.1 * L, 40)[3]

M = 1_000_000
W_spec, _, hits_spec, _ = trace(L, M, specular=0.1)
assert abs(hits_spec - L) < 0.02
walk_nm = 0.5 * hop_nm * np.exp(energy_gap_eV * const.e / (2 * kT))
walk = walk_nm / radius_nm
W_gas, _, hits_gas, _ = trace(L, M, walk=walk)
W_lip, _, hits_lip, _ = trace(L, M, walk=walk, lip=True)
W_walk = W_gas + walk * W_lip      # creeping entries per gas entry = walk / r
assert abs(hits_gas + walk * hits_lip - L) < 0.02
assert collision_share < 0.01 and abs(size_change) < 0.05

# ---------- output ----------
print("Hand trace, L = 2 r, lengths in r")
ax, fl, _ = entry_flight(0.25, 0.5, 0.25)
z = ax * fl
print(f" entry U=(0.25,0.5,0.25): axial {ax:.4f}, flight {fl:.4f}, z {z:.4f}")
for u in ((0.5, 0.125), (0.5, 0.0)):
    ax, ch = wall_flight(*u)
    z += ax * ch
    print(f" wall U={u}: axial {ax:.4f}, chord {ch:.4f}, z {z:.4f}")
print(f"Molecules traced: {N}")
print(f"W, random flights: {W_mc:.5f} +- {error_mc:.5f}")
print(f"W, integral equation: {W:.5f}")
print(f"W, long-pore law: {long_pore(L):.5f}")
print(f"W, series formula: {series_formula(L):.5f}")
print(f"Direct passage, traced: {direct_mc:.5f}; F(2): {F(L):.5f}")
print(f"Mean wall hits, traced: {hits_mc:.4f} (balance: {L:.0f})")
print(f"Mean path, traced: {path_mc:.4f} r (balance: {2*L:.0f} r)")
print(f"W with cos(theta) uniform at entry (wrong): {W_wrong:.4f}")
print(f"Integral of F from 0 to infinity: {F_integral:.6f} r")
print(f"Wall arrival rate n near entrance: {n[0]:.4f}, near exit: {n[-1]:.4f}")
print("Flow through the middle section, per entering molecule")
print(f" true: opening {opening_true:.4f}, wall {wall_true:.4f}")
print(f" long-pore law: wall in pore {wall_linear:.4f}, absent wall {wall_absent:.4f}")
print("L/r     W        long-pore  excess %  series   error %")
for row, e1, e2 in zip(table, excess, series_error):
    print(f"{row[0]:5.1f}  {row[1]:.5f}  {row[2]:.5f}   {100*e1:7.2f}"
          f"  {row[3]:.5f}  {100*e2:6.2f}")
print("HCl through a pinhole in a HfO2 film")
print(f"Radius {radius_nm:.0f} nm, film {film_nm:.0f} nm")
print(f"Pressure {pressure_torr:.0f} Torr, temperature {temperature:.0f} K")
print(f"HCl mass {mass_u} u, rough collision diameter {diameter_nm} nm")
print(f"Impinging flux: {flux*1e-4:.3e} per cm2 s")
print(f"Arrivals at the opening: {arrivals:.3e} per s")
print(f"Transmitted, integral equation: {W*arrivals:.3e} per s")
print(f"Transmitted, long-pore law: {long_pore(L)*arrivals:.3e} per s")
print(f"Mean free path: {free_path_nm*1e-3:.1f} um")
print(f"Mean path over mean free path: {100*collision_share:.3f} %")
print(f"Flow change, pore radius less molecular radius: {100*size_change:.2f} %")
print(f"W with 10 % specular: {W_spec:.4f}, change {100*(W_spec/W-1):.1f} %")
print(f"Assumed hop {hop_nm} nm, desorption minus hop barrier {energy_gap_eV} eV")
print(f"Surface migration length: {walk_nm:.2f} nm, over r: {walk:.4f}")
print(f"Flow change, surface migration: {100*(W_walk/W-1):.1f} %")
print(f"Sampling error of these two changes: about {100*np.sqrt(0.25/M)/W:.1f} %")
print(f"W for 10 % thicker film: {W_thick:.4f}, change {100*(W_thick/W-1):.1f} %")
print("OK")
```

Output:

```
Hand trace, L = 2 r, lengths in r
 entry U=(0.25,0.5,0.25): axial 0.7071, flight 1.2247, z 0.8660
 wall U=(0.5, 0.125): axial 0.5000, chord 1.8856, z 1.8088
 wall U=(0.5, 0.0): axial 0.7071, chord 2.8284, z 3.8088
Molecules traced: 4000000
W, random flights: 0.51400 +- 0.00025
W, integral equation: 0.51423
W, long-pore law: 1.33333
W, series formula: 0.57143
Direct passage, traced: 0.17139; F(2): 0.17157
Mean wall hits, traced: 2.0000 (balance: 2)
Mean path, traced: 4.0005 r (balance: 4 r)
W with cos(theta) uniform at entry (wrong): 0.4251
Integral of F from 0 to infinity: 1.333333 r
Wall arrival rate n near entrance: 0.7574, near exit: 0.2426
Flow through the middle section, per entering molecule
 true: opening 0.3820, wall 0.1323
 long-pore law: wall in pore 0.2546, absent wall 1.0787
L/r     W        long-pore  excess %  series   error %
  0.5  0.80127  5.33333    565.61  0.84211    5.10
  2.0  0.51423  1.33333    159.29  0.57143   11.12
  4.0  0.35657  0.66667     86.97  0.40000   12.18
 10.0  0.19094  0.26667     39.66  0.21053   10.26
 50.0  0.04848  0.05333     10.02  0.05063    4.45
400.0  0.00656  0.00667      1.63  0.00662    0.96
HCl through a pinhole in a HfO2 film
Radius 25 nm, film 50 nm
Pressure 1 Torr, temperature 600 K
HCl mass 36.46 u, rough collision diameter 0.33 nm
Impinging flux: 2.375e+20 per cm2 s
Arrivals at the opening: 4.663e+09 per s
Transmitted, integral equation: 2.398e+09 per s
Transmitted, long-pore law: 6.218e+09 per s
Mean free path: 128.4 um
Mean path over mean free path: 0.078 %
Flow change, pore radius less molecular radius: -1.61 %
W with 10 % specular: 0.5474, change 6.4 %
Assumed hop 0.35 nm, desorption minus hop barrier 0.2 eV
Surface migration length: 1.21 nm, over r: 0.0484
Flow change, surface migration: 1.2 %
Sampling error of these two changes: about 0.1 %
W for 10 % thicker film: 0.4919, change -4.4 %
OK
```
